# Why channelled boron goes deeper in silicon: density and nuclear contributions: a numerical check

```python
# Result under test: a channelled ion slowed by local-density friction Q(n) v
# travels L = M (v0 - v1) / <Q> if its transverse energy stays constant, <Q>
# being the mean of the axially averaged friction over the transverse area open
# to the ion. Drag on the transverse motion lowers that energy and lengthens the
# path. Case: B along <110> in Si, static lattice of superposed free atoms.
# Symbols (atomic units inside): n electron density, rs = (3/(4 pi n))^(1/3),
# kF Fermi wave number, alpha screening constant of V = -Z1 exp(-alpha r)/r,
# U string potential, E_perp transverse energy above the channel centre.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import PchipInterpolator
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, k0, eval_legendre
from pyscf import gto, scf

HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
AMU = sc.atomic_mass / sc.m_e
Z1, Z2 = 5, 14
mass_u, target_u = 11.0, 28.1
M1, M2 = mass_u * AMU, target_u * AMU
lattice_nm = 0.54
a = lattice_nm / BOHR_NM
d = a / np.sqrt(2)
E0, E1 = 10e3 / HARTREE_EV, 1e3 / HARTREE_EV
v0, v1 = np.sqrt(2 * E0 / M1), np.sqrt(2 * E1 / M1)

# ---------- absolute phase shifts on a logarithmic grid (Numerov) ----------
ell = np.arange(13)
xg = np.linspace(np.log(1e-4), np.log(14.0), 2400)
h = xg[1] - xg[0]
rg = np.exp(xg)
MATCH = [-9, -1]


def free_waves(k):
    z = k[:, None] * rg[None, :]
    L = ell[:, None, None]
    j = z * spherical_jn(L, z)
    nodes = np.sum(np.signbit(j[..., 1:]) != np.signbit(j[..., :-1]), axis=-1)
    zm = z[:, MATCH]
    jm, ym = j[..., MATCH], zm * spherical_yn(L, zm)
    theta = np.pi * nodes + np.arctan2(jm[..., 1], -ym[..., 1]) % np.pi
    return jm, ym, theta


def phase_shifts(k, alpha, free):
    r = rg[:, None, None]
    g = ((ell[None, :, None] + 0.5)**2 - 2 * Z1 * r * np.exp(-alpha * r)
         - (k * r)**2)
    c = 1 - h * h * g / 12
    step = 2 + h * h * g / c
    w = np.empty_like(g)
    for i in (0, 1):
        w[i] = c[i] * rg[i]**(ell[:, None] + 0.5)
    for i in range(1, len(rg) - 1):
        w[i + 1] = step[i] * w[i] - w[i - 1]
    y = w / c
    nodes = np.sum(np.signbit(y[1:]) != np.signbit(y[:-1]), axis=0)
    u1, u2 = (y[m] * np.sqrt(rg[m]) for m in MATCH)
    jm, ym, theta = free
    delta = np.arctan((u1 * jm[..., 1] - u2 * jm[..., 0])
                      / (u1 * ym[..., 1] - u2 * ym[..., 0]))
    return np.pi * nodes + (theta + delta) % np.pi - theta


def transport_section(k, delta):
    nxt = np.vstack([delta[1:], np.zeros((1, delta.shape[1]))])
    return 4*np.pi/k**2 * np.sum((ell[:, None]+1)*np.sin(delta-nxt)**2, axis=0)


# ---------- friction table with Friedel-constrained screening ----------
rs_tab = np.array([1, 1.25, 1.5, 1.75, 2, 2.25, 2.5, 2.75, 3, 3.5, 4, 5.0])
kF = (9 * np.pi / 4)**(1 / 3) / rs_tab
free = free_waves(kF)


def friedel(alpha):
    ph = phase_shifts(kF, alpha, free)
    return 2 / np.pi * np.sum((2 * ell[:, None] + 1) * ph, axis=0)


lo, hi = np.full(len(kF), 0.6), np.full(len(kF), 6.0)
assert np.all(friedel(lo) > Z1) and np.all(friedel(hi) < Z1)
for _ in range(28):
    mid = (lo + hi) / 2
    too_deep = friedel(mid) > Z1
    lo, hi = np.where(too_deep, mid, lo), np.where(too_deep, hi, mid)
alpha_tab = (lo + hi) / 2
delta_tab = phase_shifts(kF, alpha_tab, free)
sigma_tab = transport_section(kF, delta_tab)
Q_tab = kF**4 / (3 * np.pi**2) * sigma_tab
assert np.all(np.diff(Q_tab[(rs_tab >= 1.5) & (rs_tab <= 4)]) < 0)
Q_of_rs = PchipInterpolator(rs_tab, Q_tab)

# test: variable-phase equation gives the same absolute phases
it = int(np.argmin(abs(rs_tab - 3)))
kt, at = kF[it], alpha_tab[it]


def phase_slope(r, p, l):
    x = kt * r
    if l == 0:
        j, y = np.sin(x), -np.cos(x)
    else:
        j, y = x * spherical_jn(1, x), x * spherical_yn(1, x)
    return 2*Z1*np.exp(-at*r)/(r*kt) * (np.cos(p)*j - np.sin(p)*y)**2


phase_err = 0.0
for l in (0, 1):
    sol = solve_ivp(phase_slope, (1e-4, 14), [0.0], args=(l,),
                    method='LSODA', rtol=1e-8, atol=1e-12)
    phase_err = max(phase_err, abs(sol.y[0, -1] - delta_tab[l, it]))
assert phase_err < 3e-3

# test: transport sum against the angular integral of |f|^2 (1 - cos)
mu, wt = np.polynomial.legendre.leggauss(80)
amp = sum((2*l+1) * (np.exp(2j*delta_tab[l, it])-1) * eval_legendre(l, mu)
          for l in ell) / (2j * kt)
sigma_direct = 2 * np.pi * np.sum(wt * abs(amp)**2 * (1 - mu))
assert abs(sigma_direct / sigma_tab[it] - 1) < 1e-8


# test: drag from a displaced Fermi sphere at finite speed
def displaced_sphere_drag(v):
    k = np.linspace(kt - v, kt + v, 21)
    ph = phase_shifts(k, np.full(len(k), at), free_waves(k))
    cut = (kt**2 - k**2 - v**2) / (2 * k * v)
    return simpson(k**4 * transport_section(k, ph) * (1 - cut**2),
                   x=k) / (4 * np.pi**2)


v_small = 0.03
lin_small = displaced_sphere_drag(v_small) / (Q_tab[it] * v_small)
lin_entry = displaced_sphere_drag(v0) / (Q_tab[it] * v0)
assert abs(lin_small - 1) < 0.02

# ---------- valence density of a spherically averaged Si atom ----------
mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
mf = scf.ROHF(mol).run()
assert mf.converged
r_atom = np.arange(0, 25, 0.01)
n_atom = np.zeros_like(r_atom)
for direction in np.vstack([np.eye(3), -np.eye(3)]):
    ao = mol.eval_gto('GTOval_sph', r_atom[:, None] * direction)
    n_atom += (ao @ mf.mo_coeff[:, 5:])**2 @ mf.mo_occ[5:] / 6
valence_count = simpson(4 * np.pi * r_atom**2 * n_atom, x=r_atom)
assert abs(valence_count - 4) < 0.01

# ---------- ZBL ion-atom potential ----------
c_z = np.array([0.1818, 0.5099, 0.2802, 0.02817])
b_z = np.array([3.2, 0.9423, 0.4029, 0.2016])
a_u = 0.8854 / (Z1**0.23 + Z2**0.23)


def screening(x):
    return np.exp(-np.multiply.outer(x, b_z)) @ c_z


r_pot = np.arange(0.05, 40, 0.01)
ex = np.exp(-np.outer(r_pot / a_u, b_z))
push_over_r = Z1*Z2*(ex @ c_z/r_pot**2 + ex @ (c_z*b_z)/(a_u*r_pot)) / r_pot

# ---------- fields on a periodic cell: x [001], y [1-10], z [110] ----------
cells = np.arange(-3, 4)
corner = np.array(np.meshgrid(cells, cells, cells)).reshape(3, -1).T
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cubic = (corner[:, None, :] + basis[None, :, :]).reshape(-1, 3) * a
atoms = np.column_stack([cubic[:, 2], (cubic[:, 0]-cubic[:, 1])/np.sqrt(2),
                         (cubic[:, 0]+cubic[:, 1])/np.sqrt(2)])
box, reach = np.array([a, d, d]), 11.0
atoms = atoms[np.all((atoms > -reach) & (atoms < box + reach), axis=1)]
shape = np.array([48, 36, 36])
cell_step = box / shape
axes = [(np.arange(m) + 0.5) * s for m, s in zip(shape, cell_step)]
density = np.zeros(shape)
force = [np.zeros(shape) for _ in range(3)]
for p in atoms:
    dx = axes[0][:, None, None] - p[0]
    dy = axes[1][None, :, None] - p[1]
    dz = axes[2][None, None, :] - p[2]
    dist = np.sqrt(dx**2 + dy**2 + dz**2)
    density += np.interp(dist, r_atom, n_atom, right=0.0)
    push = np.interp(dist, r_pot, push_over_r)
    for comp, delta_r in zip(force, (dx, dy, dz)):
        comp += push * delta_r
electrons = density.mean() * a * d * d
assert abs(electrons / 16 - 1) < 0.02
rs_field = (3 / (4 * np.pi * density))**(1 / 3)
dense_share = np.mean(rs_field < 1)
assert dense_share < 0.03 and rs_field.max() < 5
Q_field = Q_of_rs(np.clip(rs_field, 1, 5))
Q_cell = Q_field.mean()
Q_axial = Q_field.mean(axis=2)

# ---------- string potential ----------
in_layer = (atoms[:, 2] > -1e-6) & (atoms[:, 2] < d - 1e-6)
strings = atoms[in_layer][:, :2]


def one_string(rho):
    return 2*Z1*Z2/d * sum(c*k0(b*rho/a_u) for c, b in zip(c_z, b_z))


def string_potential(x, y):
    return sum(one_string(np.hypot(x - s[0], y - s[1])) for s in strings)


direct = 2 * quad(lambda z: Z1*Z2*screening(np.hypot(3, z)/a_u)
                  / np.hypot(3, z), 0, 40, limit=200)[0] / d
assert abs(direct / one_string(3.0) - 1) < 1e-5
centre = np.array([5 * a / 8, 0.0])
U_c = string_potential(*centre)
X, Y = np.meshgrid(axes[0], axes[1], indexing='ij')
U_grid = string_potential(X, Y) - U_c
assert U_grid.min() > -1e-6
gap_barrier = string_potential(3 * a / 8, d / 4) - U_c
near = np.min([np.hypot(X - s[0], Y - s[1]) for s in strings], axis=0)


def at_centre(field2d):
    idx = (centre / cell_step[:2] - 0.5)[:, None]
    return map_coordinates(field2d, idx, order=1, mode='grid-wrap')[0]


n_centre, Q_centre = at_centre(density.mean(axis=2)), at_centre(Q_axial)


def channel_depth(friction):
    return M1 * (v0 - v1) / friction


levels_eV = [2, 6, 10, 20]
rows = []
for e in levels_eV:
    open_area = U_grid < e / HARTREE_EV
    q = Q_axial[open_area].mean()
    rows.append((e, near[open_area].min()*BOHR_NM, open_area.mean(), q,
                 channel_depth(q)))

# ---------- test: 3D trajectories through discrete atoms ----------
angles = 0.07 + 2 * np.pi * np.arange(24) / 24
ray = np.linspace(0, 5, 301)
U_ray = string_potential(centre[0] + np.outer(np.cos(angles), ray),
                         centre[1] + np.outer(np.sin(angles), ray)) - U_c
starts = []
for e in levels_eV[:2]:
    above = U_ray > e / HARTREE_EV
    assert np.all(above.any(axis=1)) and e / HARTREE_EV < gap_barrier
    rad = ray[above.argmax(axis=1)]
    starts.append(centre[:, None] + rad * np.array([np.cos(angles),
                                                    np.sin(angles)]))
xy = np.hstack(starts + starts)
count = xy.shape[1]
pos = np.vstack([xy, np.zeros(count)])
vel = np.vstack([np.zeros((2, count)), np.full(count, v0)])
drag_on = np.ones((3, count))
drag_on[:2, :count // 2] = 0.0
depth = np.full(count, np.nan)
dt = 5.0
for _ in range(60000):
    idx = pos / cell_step[:, None] - 0.5
    fx, fy, fz, q = [map_coordinates(f, idx, order=1, mode='grid-wrap',
                                     prefilter=False)
                     for f in (*force, Q_field)]
    vel += dt / M1 * (np.array([fx, fy, fz]) - drag_on * q * vel)
    pos += dt * vel
    done = (vel[2] < v1) & np.isnan(depth)
    if done.any():
        depth[done] = pos[2, done]
        if not np.isnan(depth).any():
            break
assert not np.isnan(depth).any()
traj = depth.reshape(2, 2, 24).mean(axis=2)
for i in range(2):
    assert abs(traj[0, i] / rows[i][4] - 1) < 0.08
assert traj[0, 0] > traj[0, 1]


# ---------- random direction: nuclear stopping by scattering integrals ------
node, weight = np.polynomial.legendre.leggauss(80)
t = (node + 1) * np.pi / 4
wt_t = weight * np.pi / 4


def reduced_nuclear(eps):
    r_min = brentq(lambda r: 1 - screening(r) / (eps * r), 1e-4, 50)
    r0 = r_min + np.geomspace(1e-5, 45, 700)
    b2 = r0**2 * (1 - screening(r0) / (eps * r0))
    u = np.sin(t)[None, :]
    R = r0[:, None]
    root = 1 - screening(R / u) * u / (eps * R) - b2[:, None] * u**2 / R**2
    angle = np.pi - 2*np.sqrt(b2)/r0 * np.sum(wt_t*np.cos(t)/np.sqrt(root),
                                              axis=1)
    s = np.sin(angle / 2)**2
    return eps * (b2[0] + np.sum((s[1:] + s[:-1]) / 2 * np.diff(b2)))


eps_per_E = a_u * M2 / (Z1 * Z2 * (M1 + M2))
E_tab = np.geomspace(E1, E0, 12)
eps_tab = eps_per_E * E_tab
s_tab = np.array([reduced_nuclear(e) for e in eps_tab])
fit = np.log(1 + 1.1383*eps_tab) / (2*(eps_tab + 0.01321*eps_tab**0.21226
                                       + 0.19593*np.sqrt(eps_tab)))
nuclear_err = np.max(abs(s_tab / fit - 1))
assert nuclear_err < 0.06
Sn_tab = 8/a**3 * 4*np.pi*a_u*Z1*Z2*M1/(M1+M2) * s_tab
Sn = PchipInterpolator(np.log(E_tab), Sn_tab)
L_random = quad(lambda E: 1/(Sn(np.log(E)) + Q_cell*np.sqrt(2*E/M1)), E0, E1)[0]
L_random = abs(L_random)
L_elec = channel_depth(Q_cell)
to_eV_nm = HARTREE_EV / BOHR_NM

# ---------- output ----------
print(f"ion mass {mass_u} u, target mass {target_u} u, lattice {lattice_nm} nm")
print(f"atomic spacing along <110>: {d*BOHR_NM:.4f} nm")
print(f"energies: {E0*HARTREE_EV/1e3:.1f} to {E1*HARTREE_EV/1e3:.1f} keV")
print(f"speeds v0, v1: {v0:.4f}, {v1:.4f} a.u.")
print("rs (bohr) | alpha (1/bohr) | sigma_tr (bohr^2) | Q (a.u.)")
for r_, al, sg, q_ in zip(rs_tab, alpha_tab, sigma_tab, Q_tab):
    print(f"  {r_:.2f} | {al:.4f} | {sg:.3f} | {q_:.4f}")
print(f"largest phase difference, two methods (rs=3): {phase_err:.1e} rad")
print(f"drag/(Q v) at rs=3: v={v_small}: {lin_small:.4f}; v0: {lin_entry:.4f}")
print(f"valence electrons: atom {valence_count:.4f}, cell {electrons:.3f}")
print(f"cell share with rs<1 (Q held at rs=1): {100*dense_share:.2f} %")
print(f"mean density: cell {density.mean():.5f}, centre {n_centre:.5f} bohr^-3")
print(f"mean Q: cell {Q_cell:.4f}, channel centre {Q_centre:.4f} a.u.")
print(f"string potential at centre: {U_c*HARTREE_EV:.2f} eV")
print(f"barrier to next channel: {gap_barrier*HARTREE_EV:.2f} eV")
print("E_perp eV | closest nm | beam share % | Q a.u. | depth nm | Q_cell/Q")
for e, near_nm, share, q_, L_ in rows:
    print(f"  {e} | {near_nm:.3f} | {100*share:.1f} | {q_:.4f} | "
          f"{L_*BOHR_NM:.1f} | {Q_cell/q_:.3f}")
for i in range(2):
    print(f"trajectory depth, E_perp {levels_eV[i]} eV: axial drag only "
          f"{traj[0, i]*BOHR_NM:.1f} nm, full drag {traj[1, i]*BOHR_NM:.1f} nm")
print(f"nuclear stopping at 10, 1 keV: {Sn_tab[-1]*to_eV_nm:.1f}, "
      f"{Sn_tab[0]*to_eV_nm:.1f} eV/nm")
print(f"cell-mean electronic stopping at 10, 1 keV: "
      f"{Q_cell*v0*to_eV_nm:.1f}, {Q_cell*v1*to_eV_nm:.1f} eV/nm")
print(f"largest deviation of nuclear integral from fit: {100*nuclear_err:.1f} %")
print(f"random path with nuclear stopping: {L_random*BOHR_NM:.1f} nm")
print(f"path with cell-mean electronic drag only: {L_elec*BOHR_NM:.1f} nm")
print(f"gain from absent nuclear stopping: {L_elec/L_random:.3f}")
print(f"gain from density, E_perp 6 eV: {rows[1][4]/L_elec:.3f}")
print(f"total gain, E_perp 6 eV: {rows[1][4]/L_random:.3f}")
print("checks complete")
```

Running it gives:

```
ion mass 11.0 u, target mass 28.1 u, lattice 0.54 nm
atomic spacing along <110>: 0.3818 nm
energies: 10.0 to 1.0 keV
speeds v0, v1: 0.1915, 0.0605 a.u.
rs (bohr) | alpha (1/bohr) | sigma_tr (bohr^2) | Q (a.u.)
  1.00 | 1.8171 | 6.740 | 3.0880
  1.25 | 1.6881 | 10.775 | 2.0220
  1.50 | 1.5992 | 15.165 | 1.3725
  1.75 | 1.5346 | 19.617 | 0.9583
  2.00 | 1.4850 | 24.015 | 0.6877
  2.25 | 1.4451 | 28.496 | 0.5094
  2.50 | 1.4118 | 33.431 | 0.3921
  2.75 | 1.3833 | 39.337 | 0.3151
  3.00 | 1.3582 | 46.734 | 0.2643
  3.50 | 1.3162 | 67.391 | 0.2058
  4.00 | 1.2822 | 96.104 | 0.1720
  5.00 | 1.2317 | 169.518 | 0.1243
largest phase difference, two methods (rs=3): 2.8e-07 rad
drag/(Q v) at rs=3: v=0.03: 1.0005; v0: 1.0202
valence electrons: atom 4.0000, cell 15.980
cell share with rs<1 (Q held at rs=1): 0.00 %
mean density: cell 0.03008, centre 0.00912 bohr^-3
mean Q: cell 0.6720, channel centre 0.2697 a.u.
string potential at centre: 5.42 eV
barrier to next channel: 8.96 eV
E_perp eV | closest nm | beam share % | Q a.u. | depth nm | Q_cell/Q
  2 | 0.141 | 11.6 | 0.3214 | 432.1 | 2.091
  6 | 0.113 | 28.7 | 0.4078 | 340.6 | 1.648
  10 | 0.096 | 45.4 | 0.4821 | 288.2 | 1.394
  20 | 0.075 | 64.4 | 0.5564 | 249.7 | 1.208
trajectory depth, E_perp 2 eV: axial drag only 432.6 nm, full drag 457.4 nm
trajectory depth, E_perp 6 eV: axial drag only 342.3 nm, full drag 382.2 nm
nuclear stopping at 10, 1 keV: 80.3, 82.2 eV/nm
cell-mean electronic stopping at 10, 1 keV: 66.2, 20.9 eV/nm
largest deviation of nuclear integral from fit: 0.8 %
random path with nuclear stopping: 67.6 nm
path with cell-mean electronic drag only: 206.7 nm
gain from absent nuclear stopping: 3.059
gain from density, E_perp 6 eV: 1.648
total gain, E_perp 6 eV: 5.041
checks complete
```
